# Comment on a note claiming that \(\mathbf p\cdot\mathbf A\) and \(\mathbf r\cdot\mathbf E\) predict different quench line shapes

## 1. The argument under review

The note considers metastable 2S hydrogen in a microwave field that drives it to 2P, which decays to 1S at the rate \(\Gamma\). It keeps two levels, gives 2P the complex energy \(E_{2P}-i\hbar\Gamma/2\), and computes the 2S loss rate once with each coupling. The \(\mathbf p\cdot\mathbf A\) rate is the \(\mathbf r\cdot\mathbf E\) rate multiplied by \((\omega_0/\omega)^2\), where \(\omega_0\) is the 2S–2P interval and \(\omega\) the drive frequency. The note concludes that the couplings are inequivalent off resonance, that minimal coupling is the fundamental one, and that a Lorentzian fit therefore misplaces the line centre.

The factor is derived correctly, but it comes from the two-level model, in which the bare 2P state is damped, and not from the coupling, so the conclusions do not follow.

## 2. What the note gets right

Gaussian units are used, with charge \(e\), mass \(m\), no spin, the dipole approximation, and \(H_0=p^2/2m+V(r)\) with a local \(V\). The field along \(z\) is \(E=E_0\cos\omega t\), scanned at fixed \(E_0\). With \(E=-\dot A/c\) the potential is \(A=-(cE_0/\omega)\sin\omega t\). Writing \(p\) for \(p_z\) in the coupling terms,
\[H_L=H_0-ezE,\qquad H_V=H_0-\frac{e}{mc}Ap+\frac{e^2A^2}{2mc^2}.\]
Since \([p^2,z]=p[p,z]+[p,z]p=-2i\hbar p\) and \(V\) commutes with \(z\), one has \([H_0,z]=-i\hbar p/m\). Between eigenstates, with \(\omega_{ab}=(E_a-E_b)/\hbar\), the left side is \(\hbar\omega_{ab}z_{ab}\), and multiplication by \(im/\hbar\) gives
\[p_{ab}=im\,\omega_{ab}z_{ab}.\tag{1}\]
The \(e^{-i\omega t}\) part of \(E\) is \(E_0/2\). From \(\sin\omega t=(e^{i\omega t}-e^{-i\omega t})/2i\), that of \(A\) is \(cE_0/2i\omega=-icE_0/2\omega\). The matrix element for absorption \(b\to a\) is then
\[-\frac{e}{mc}\Big(\frac{-icE_0}{2\omega}\Big)im\,\omega_{ab}z_{ab}=\frac{\omega_{ab}}{\omega}\Big(-\frac{eE_0}{2}z_{ab}\Big).\tag{2}\]
The bracket is the \(\mathbf r\cdot\mathbf E\) element. The \(e^{+i\omega t}\) part of \(A\) has the opposite sign, so for emission the factor is \(\omega_{ab}/(-\omega)\).

Let \(\omega_0=\omega_{2P,2S}\), \(d=e\langle 2P|z|2S\rangle\) (real, 2P with zero projection on \(z\)), \(\gamma=\Gamma/2\), \(\tilde\Omega=\omega_0-i\gamma\). With the phase \(e^{-iE_{2S}t/\hbar}\) removed and the 2S amplitude set to 1 (lowest order in \(E_0\), valid for \(dE_0/\hbar\ll\Gamma\)), the 2P amplitude obeys
\[i\dot c=\tilde\Omega c+v_+e^{-i\omega t}+v_-e^{i\omega t}.\]
The \(A^2\) term is a number and only changes the common phase. Inserting \(c=c_+e^{-i\omega t}+c_-e^{i\omega t}\) gives \(\pm\omega c_\pm=\tilde\Omega c_\pm+v_\pm\), so \(c_\pm=-v_\pm/(\tilde\Omega\mp\omega)\). The norm is lost at the rate \(\Gamma|c|^2\). The cross term oscillates at \(2\omega\) and averages to zero over a period. With \(v_\pm=-dE_0/2\hbar\),
\[W_L=\Big(\frac{dE_0}{2\hbar}\Big)^2\Gamma\left[\frac{1}{(\omega_0-\omega)^2+\gamma^2}+\frac{1}{(\omega_0+\omega)^2+\gamma^2}\right].\tag{3}\]
With (2), \(v_\pm\) is multiplied by \(\pm\omega_0/\omega\), and \(W_{\rm naive}=(\omega_0/\omega)^2W_L\).

The shifted maximum follows too. Put \(\omega=\omega_0+\delta\) and keep the resonant term. Setting the derivative of \(-2\ln\omega-\ln(\delta^2+\gamma^2)\) to zero gives \(\delta(\omega_0+\delta)=-(\delta^2+\gamma^2)\), or \(2\delta^2+\omega_0\delta+\gamma^2=0\). One iteration for \(\gamma\ll\omega_0\) gives
\[\delta=-\frac{\gamma^2}{\omega_0}\Big(1+\frac{2\gamma^2}{\omega_0^2}\Big),\qquad \frac{\gamma^2}{\omega_0}=\frac{\Gamma^2}{4\omega_0}.\tag{4}\]

## 3. First objection: the static limit

In a static field \(F\) the equation for \(c\) has the steady solution \(c=dF/\hbar\tilde\Omega\), and the quench rate is \(\Gamma(dF/\hbar)^2/(\omega_0^2+\gamma^2)\). A field that varies slowly compared with \(|\tilde\Omega|\) must give this rate averaged over \(F^2=E_0^2\cos^2\omega t\), that is with \(F^2\to E_0^2/2\). In (3) the two terms become equal at \(\omega\to0\) and \(2(dE_0/2\hbar)^2=(dE_0/\hbar)^2/2\), which is the required value. \(W_{\rm naive}\) grows as \(\omega^{-2}\), in step with \(A^2\). A uniform, nearly constant vector potential with a bounded electric field cannot quench the atom at a growing rate, so the naive rate fails on a case where the answer is known.

## 4. Second objection: the label "2P" names different states

Let \(U=\exp(ieAz/\hbar c)\) and \(\psi_V=U\psi_L\). Then \(i\hbar\dot\psi_V=(UH_LU^\dagger+i\hbar\dot UU^\dagger)\psi_V\). Here \(UpU^\dagger=p+U(-i\hbar\,\partial_zU^\dagger)=p-eA/c\), and \(i\hbar\dot UU^\dagger=-e\dot Az/c=+ezE\), which cancels \(-ezE\). What is left is \(H_V\). The two Hamiltonians describe one dynamics.

In \(H_L\) the kinetic momentum is \(p\), and \(H_0\) is the internal energy of the atom. In \(H_V\) the kinetic momentum is \(p-eA/c\), the internal energy is \(UH_0U^\dagger\), and its eigenstates are \(U|n\rangle\). The physical 2P amplitude is, to first order,
\[\langle 2P|U^\dagger\psi_V\rangle=c^V-\frac{ieA}{\hbar c}\langle 2P|z|2S\rangle.\]
The \(e^{-i\omega t}\) part of the second term is \(-(i/\hbar c)(-icE_0/2\omega)d=-dE_0/2\hbar\omega\). For \(\Gamma=0\), \(c^V_+=(dE_0/2\hbar)\,\omega_0/[\omega(\omega_0-\omega)]\), and
\[\frac{\omega_0}{\omega(\omega_0-\omega)}-\frac1\omega=\frac{\omega_0-(\omega_0-\omega)}{\omega(\omega_0-\omega)}=\frac{1}{\omega_0-\omega}.\tag{5}\]
This is \(c^L_+\). The note damps the bare vector \(|2P\rangle\) in both calculations, and so lets a different physical state decay in each. Further atomic levels would not cure this, since to first order in \(E_0\) they do not enter the equation for \(c\). The excess \(1/\omega\) has no pole at \(\omega_0\) (its pole at \(\omega=0\) is the divergence of section 3): it vanishes relative to the resonant term at \(\omega=\omega_0\) and has relative size \((\omega_0-\omega)/\omega\) elsewhere.

## 5. The complete amplitude without width

The observable process is \(i+\omega\to f+\omega'\) with \(i=2S\), \(f=1S\) and \(\omega'=\omega+\omega_{if}\). Both photons are taken polarized along \(z\); between S states the amplitude tensor is rotationally invariant, so other polarizations supply only a common scalar product. Let \(\mathcal E\) multiply \(e^{-i\omega t}\) and \(\mathcal E'^*\) multiply \(e^{i\omega't}\). If absorption comes first, the energy denominator is \(E_i+\hbar\omega-E_n=-\hbar(\omega_{ni}-\omega)\). If emission comes first (the crossed path), it is \(-\hbar(\omega_{ni}+\omega')=-\hbar(\omega_{nf}+\omega)\), because \(\omega_{ni}+\omega_{if}=\omega_{nf}\). The second-order amplitude is \(T=-(e^2\mathcal E\mathcal E'^*/\hbar)M\) with
\[M_L=\sum_nz_{fn}z_{ni}\left[\frac{1}{\omega_{ni}-\omega}+\frac{1}{\omega_{nf}+\omega}\right],\tag{6}\]
summed over all P states, continuum included.

With both photons coupled by \(\mathbf p\cdot\mathbf A\), rule (2) multiplies the direct term by \((\omega_{ni}/\omega)(\omega_{fn}/(-\omega'))\) and the crossed term by \((\omega_{ni}/(-\omega'))(\omega_{fn}/\omega)\). Both equal \(\omega_{ni}\omega_{nf}/\omega\omega'\). Put \(D=\omega_{ni}-\omega\). Energy conservation gives \(\omega_{nf}=\omega'+D\), so
\[\frac{\omega_{ni}\omega_{nf}}{D}=\frac{(\omega+D)(\omega'+D)}{D}=\frac{\omega\omega'}{D}+\omega'+\omega_{ni}.\]
Put \(D'=\omega_{nf}+\omega=\omega_{ni}+\omega'\). Then
\[\frac{\omega_{ni}\omega_{nf}}{D'}=\frac{(D'-\omega')(D'-\omega)}{D'}=\frac{\omega\omega'}{D'}+\omega_{nf}-\omega'.\]
Adding, \(\omega'\) cancels, and
\[M_{V,\rm sum}-M_L=\frac{1}{\omega\omega'}\sum_nz_{fn}z_{ni}(\omega_{ni}+\omega_{nf}).\tag{7}\]
The sum is fixed by \([z,[H_0,z]]=(-i\hbar/m)[z,p]=\hbar^2/m\). Expanded, the double commutator is \(2zH_0z-z^2H_0-H_0z^2\), whose \(fi\) element is \(\sum_nz_{fn}z_{ni}(2E_n-E_i-E_f)\). Hence
\[\sum_nz_{fn}z_{ni}(\omega_{ni}+\omega_{nf})=\frac{\hbar}{m}\delta_{fi}.\tag{8}\]
For 2S→1S the right side is zero and \(M_V=M_L\). For \(f=i\) the \(A^2\) term acts in first order. The potential amplitudes are \(-ic\mathcal E/\omega\) and \(+ic\mathcal E'^*/\omega'\), and the cross term is \((e^2/2mc^2)\cdot2\cdot c^2\mathcal E\mathcal E'^*/\omega\omega'=e^2\mathcal E\mathcal E'^*/m\omega\omega'\). In terms of \(M\) this is \(-\hbar\delta_{fi}/m\omega\omega'\), which cancels (7). The proof needs energy conservation and the complete sum.

Now take \(\omega,\omega_0\ll\omega_{21}\equiv\omega_{2P,1S}\) and write \(\zeta=z_{f,2P}z_{2P,i}\). In (6) the direct 2P term is \(\zeta/(\omega_0-\omega)\), while every other denominator is an optical or higher frequency. The one-level approximation of \(\mathbf r\cdot\mathbf E\) is therefore not exact, but its error relative to the resonant amplitude is of order \((\omega_0-\omega)/\omega_{21}\). In (7) the 2P excess is \(\zeta(\omega_0+\omega_{21})/\omega\omega'\approx\zeta/\omega\), and by (8) the other P states together carry an excess of exactly the opposite value. The background that the note drops is thus \(-\zeta/\omega\), of relative size \((\omega_0-\omega)/\omega\), the term found in (5).

Which states supply it depends on how the emitted photon is coupled. If only the drive is coupled by \(\mathbf p\cdot\mathbf A\), the direct term gets \(\omega_{ni}/\omega\) and the crossed term \(\omega_{fn}/\omega=-\omega_{nf}/\omega\), and
\[\frac{\omega_{ni}}{\omega(\omega_{ni}-\omega)}=\frac{1}{\omega_{ni}-\omega}+\frac1\omega,\qquad\frac{-\omega_{nf}}{\omega(\omega_{nf}+\omega)}=\frac{1}{\omega_{nf}+\omega}-\frac1\omega.\tag{9}\]
The \(1/\omega\) terms cancel for each \(n\) separately. The background is then the crossed path through 2P itself: 2S emits the optical photon, and the drive takes 2P to 1S with the large factor \(-\omega_{21}/\omega\).

## 6. The width

A reply to the above might put \(\tilde\Omega\) in the denominator, keep the bare vertex \(\omega_0\), and add the background. That gives
\[\frac{\omega_0}{\omega(\tilde\Omega-\omega)}-\frac1\omega=\frac{\omega_0-\tilde\Omega+\omega}{\omega(\tilde\Omega-\omega)}=\frac{\omega+i\gamma}{\omega}\,\frac{1}{\tilde\Omega-\omega},\tag{10}\]
and a rate too large by \(1+\Gamma^2/4\omega^2\), which still diverges at \(\omega\to0\). The width comes from the radiation field, and that field must be included in the vertex to the same order.

Let \(H=H_0+H_{\rm field}-e\,\mathbf r\cdot\hat{\mathbf E}\) include the quantized field into which 2P decays, coupled in length form. The added terms commute with \(z\), so \([H,z]=[H_0,z]\) and \(p=(im/\hbar)[H,z]\). The \(e^{-i\omega t}\) parts of the drive couplings are
\[V_L=-\frac{eE_0}{2}z,\qquad V_V=\frac{ieE_0}{2m\omega}p=-\frac{eE_0}{2}\frac{[H,z]}{\hbar\omega}.\]
Let \(|i\rangle\) be the dressed 2S state, \(H|i\rangle=E_i|i\rangle\); its own two-photon decay is neglected. The first-order response is \(\psi_+=GV|i\rangle\) with \(G=(E_i+\hbar\omega-H+i0)^{-1}\). Since \([H,z]|i\rangle=(H-E_i)z|i\rangle\) and \(H-E_i=\hbar\omega-G^{-1}\),
\[G[H,z]|i\rangle=\hbar\omega\,Gz|i\rangle-z|i\rangle,\qquad\psi^V_+=\psi^L_++\frac{eE_0}{2\hbar\omega}z|i\rangle.\tag{11}\]
The last term is the \(e^{-i\omega t}\) part of \((U-1)|i\rangle\), namely \((ie/\hbar c)(-icE_0/2\omega)z|i\rangle\). The golden-rule rate into exact eigenstates of \(H\) is \(W_+=-(2/\hbar)\,{\rm Im}\langle i|V^\dagger GV|i\rangle\). For \(V_V\) the operator between \(\langle i|z\) and \(z|i\rangle\) is
\[(\hbar\omega-G^{-1})G(\hbar\omega-G^{-1})=\hbar^2\omega^2G-2\hbar\omega+G^{-1}.\]
The last two terms are Hermitian when \(i0\to0\) and have a real expectation value. The prefactor \(1/\hbar^2\omega^2\) then leaves \(W_+^V=W_+^L\). The same holds for \(W_-\) with \(\omega\to-\omega\). This is exact at second order in \(E_0\).

In the pole approximation, with \(\Gamma\) constant across the line and radiative level shifts absorbed in \(\omega_0\), the amplitude of 2P with no photon is \(c^L_+=(dE_0/2\hbar)/(\tilde\Omega-\omega)\), up to relative corrections of order \(\Gamma/\omega_{21}\). Projection of (11) gives
\[c^V_+=\frac{dE_0}{2\hbar}\left[\frac{1}{\tilde\Omega-\omega}+\frac1\omega\right]=\frac{\tilde\Omega}{\omega}\,c^L_+.\tag{12}\]
The consistent vertex carries \(\tilde\Omega\), not \(\omega_0\).

The process behind \(-i\gamma\) can be exhibited. Let \(z_1=z_{2P,1S}\), \(z_2=z_{2P,2S}\), and let the field coupling have elements \(\hbar g_kz_{ab}\) with real \(g_k\) and mode density \(\rho\), so that \(\Gamma=2\pi\rho g^2z_1^2\) at the emitted frequency. First-order dressing gives \(|i\rangle\) the component \(-g_kz_2/(\omega_0+\omega_k)\) on \(|2P,k\rangle\). The operator \([H_0,z]/\hbar\) takes it to \(|1S,k\rangle\) with the factor \(-\omega_{21}z_1\), giving the source \(s_k=g_kz_1z_2\,\omega_{21}/(\omega_0+\omega_k)\). At \(\omega_k=\omega'\) the denominator is \(\omega_{21}+\omega\), so \(s_k\approx g_kz_1z_2\); this is the crossed background of (9). The state \(|1S,k\rangle\) propagates with \(1/(\omega'-\omega_k+i0)\) and is reabsorbed into 2P through \(g_kz_1\). The bare vertex \(\omega_0z_2\) gains
\[\sum_k\frac{g_kz_1s_k}{\omega'-\omega_k+i0}=\text{real part}-i\pi\rho g^2z_1^2z_2=\text{real part}-i\gamma z_2.\]
The real part combines with the path through the second-order \(|1S,0\rangle\) component of \(|i\rangle\), and (12) fixes the total as the level shift already counted in \(\omega_0\). The amplitude feeding \(|1S,k\rangle\) is \(g_kz_1c^V_+-(eE_0/2\hbar\omega)s_k\), proportional to
\[\frac{\tilde\Omega}{\omega(\tilde\Omega-\omega)}-\frac1\omega=\frac{1}{\tilde\Omega-\omega},\]
and (3) is recovered.

## 7. Numbers

The atom is nonrelativistic hydrogen with infinite nuclear mass and an added local potential \(-g\,e^{-2r/a_0}\), tuned so that 2P lies above 2S by the round value \(\omega_0/2\pi=1000\) MHz. This is roughly the size of the real 2S–2P\(_{1/2}\) interval, about 1 GHz; the level order is immaterial because (3) is even in \(\omega_0\). The radial Hamiltonian was diagonalized for \(l=0,1\) in 45 functions \(r^{l+1}e^{-r/2a_0}L_k^{2l+2}(r/a_0)\), and sums over \(n\) run over the 45 P eigenvectors, which include a discretized continuum. Momentum elements come from the derivative operator, not from (1). In atomic units (a.u.), \(g=1.8466\times10^{-5}\), \(\omega_0=1.51983\times10^{-7}\), \(\omega_{21}=0.375002\), \(|z_1|=0.74493\), \(|z_2|=3.00000\), and \(|p_{2P,2S}|=4.55949\times10^{-7}\), equal to \(m\omega_0|z_2|=1.51983\times10^{-7}\times3.00000\). The one-photon golden-rule rate \(\Gamma=4e^2\omega_{21}^3z_1^2/3\hbar c^3\) is \(6.26836\times10^8\) s\(^{-1}\), so \(\Gamma/2\pi=99.764\) MHz and \(\gamma/2\pi=49.882\) MHz. For \(E_0=10^{-3}\) statV/cm (0.2998 V/cm), \(dE_0/\hbar=7.23064\times10^6\) s\(^{-1}\), which is 0.0115 of \(\Gamma\).

The sum (8) comes out as \(1.00000000\,\hbar/m\) for 1S–1S and \(10^{-13}\hbar/m\) in magnitude for 1S–2S. At \(\omega=0.03\) a.u., far from every resonance, \(|M_L|\) and \(|M_V|\) for 2S→1S are both 91.0842 a.u. For Rayleigh scattering from 1S at \(\omega=0.1\) a.u., \(M_L=4.7842\), the \(\mathbf p\cdot\mathbf A\) sum is 104.7842, and the \(A^2\) term removes \(\hbar/m\omega^2=100\).

The pieces of the zero-width amplitude at 500 MHz, in units of the full \(M_L\), are as follows. For \(\mathbf r\cdot\mathbf E\), direct 2P is 1.0000003 and the rest is \(-3.04\times10^{-7}\). For \(\mathbf p\cdot\mathbf A\) on both photons, direct 2P is \(2.00000=\omega_0/\omega\), the higher P states give \(-1.00000=-(\omega_0-\omega)/\omega\), and crossed 2P gives \(4.05\times10^{-7}\); the last is \(\omega_0(\omega_0-\omega)/\omega\omega_{21}\), which here equals \(\omega_0/\omega_{21}=4.053\times10^{-7}\). For the mixed coupling, direct 2P is 2.00000, crossed 2P is \(-1.00000\), and the higher states give \(-5.07\times10^{-7}\). By (9) that last figure is also their \(\mathbf r\cdot\mathbf E\) contribution; adding the crossed 2P term \((\omega_0-\omega)/\omega_{21}=2.03\times10^{-7}\) gives the \(-3.04\times10^{-7}\) above.

For the rates, with frequencies \(f=\omega/2\pi\) in MHz, the prefactor of (3) is
\[\frac{(3.61532\times10^6)^2\times6.26836\times10^8}{(2\pi\times10^6)^2}=2.0753\times10^8\ {\rm s^{-1}MHz^2},\]
and \((\gamma/2\pi)^2=2488.2\) MHz\(^2\). At 500 MHz the bracket is \(1/252488+1/2252488=4.4045\times10^{-6}\) MHz\(^{-2}\), so \(W_L=914.1\) s\(^{-1}\) and \(W_{\rm naive}=4W_L=3656\) s\(^{-1}\).

| \(f\) (MHz) | \(W_L\) (s\(^{-1}\)) | \(W_{\rm naive}\) (s\(^{-1}\)) | \((\omega_0/\omega)^2\) |
|---|---|---|---|
| 100 | 426.6 | 42660 | 100 |
| 500 | 914.1 | 3656 | 4 |
| 900 | 16680 | 20590 | 1.2346 |
| 1000 | 83460 | 83460 | 1 |
| 1100 | 16670 | 13770 | 0.8264 |
| 2000 | 230.1 | 57.52 | 0.25 |

The rates were also computed with no damping put in by hand. The space is 1S, 2S, 2P times the vacuum and one photon, in a flat band from \(\omega_{21}/2\) to \(3\omega_{21}/2\) with \(2\pi\rho g^2z_1^2=\Gamma\). The frequency integral runs on a contour bent below the real axis, which realizes the \(+i0\), with 40 Gauss–Legendre nodes. The dressed \(|i\rangle\) comes from inverse iteration and \(GV|i\rangle\) from a linear solve. At all six frequencies the rates with \(V_L\) and with \(V_V\) on the dressed state agree with (3) to five figures. With \(V_V\) on the bare \(|2S,0\rangle\) they equal the \(W_{\rm naive}\) column, because the source then has only the component \(\omega_0z_2\) on \(|2P,0\rangle\), with neither background nor vertex term. The ratio \(\omega c^V_+/c^L_+\) at 2000 MHz, divided by \(2\pi\), is \((1000.000-49.882\,i)\) MHz, which is \(\tilde\Omega/2\pi\). The half-repaired form (10) would leave \(1+2488.2/1000^2=1.00249\) at 1000 MHz and 1.249 at 100 MHz.

Numerical maximization between 950 and 1050 MHz puts the peak of \(W_L\) at 999.9992 MHz and that of \(W_{\rm naive}\) at 997.497 MHz; the latter is only a local maximum, since \(W_{\rm naive}\) diverges at \(\omega\to0\). The leading estimate of the shift is \(-2488.2/1000=-2.488\) MHz, and (4) refines it to \(-2.488\times(1+2\times0.00249)=-2.501\) MHz. The remainder is the counter-rotating term. In \(W_L\) its slope is \(-2/(2\omega_0)^3\) against \(-2\delta/\gamma^4\) from the resonant term, so \(\delta=-\gamma^4/8\omega_0^3=-2.488\times0.00249/8=-0.0008\) MHz. In \(W_{\rm naive}\) the factor \(\omega^{-2}\) adds the slope \(-(2/\omega_0)(1/4\omega_0^2)\), the extra shift becomes \(-3\gamma^4/8\omega_0^3=-0.002\) MHz, and the total is \(-2.503\) MHz. The maximum of the naive shape is thus displaced by 2.5% of the full width \(\Gamma/2\pi\). Fitting that shape to a line that follows (3) would introduce a bias in the centre instead of removing one. The size of this bias depends on the scan range and the weights, and in general it differs from the displacement of the maximum.

The static rate at the rms field, from the complex eigenvalue of the \(2\times2\) damped Stark matrix, is 414.0 s\(^{-1}\); the formula of section 3 gives \(\tfrac12(7.23064\times10^6)^2(6.26836\times10^8)/[(2\pi\times10^9)^2\times1.00249]=414.0\) s\(^{-1}\). At 1 MHz, \(W_L=414.0\) s\(^{-1}\) and \(W_{\rm naive}=4.140\times10^8\) s\(^{-1}\); the latter is a value of the formula only, since the naive coupling is then no longer weak.

## 8. Limits, and what a revision needs

The derivation of (1) requires a potential that commutes with \(z\), as every local potential does. In pure Coulomb Schrödinger hydrogen \(\omega_0=0\), so (1) gives \(\langle2P|p|2S\rangle=0\), and the bare vertex of the note vanishes. Within the nonrelativistic dipole model of section 6, a radiative splitting enters \(c^V_+\) through (12), by the same dressing that supplies \(-i\gamma\). The note inserts the observed interval into (1) by hand, which keeps the real part of the radiative vertex and drops the imaginary part. The model potential of section 7 exists to make the bare vertex nonzero; spin, fine and hyperfine structure are absent from it, and its rates are not predictions for real hydrogen.

The equivalence of section 4 holds at any field strength in the dipole approximation, but (3) needs \(dE_0/\hbar\ll|\tilde\Omega-\omega|\), which on resonance means \(dE_0/\hbar\ll\Gamma\), and, in the spinless model, detunings small compared with \(\omega_{21}\); in real hydrogen the nearer limit is the 2S–2P\(_{3/2}\) interval, about 9.9 GHz. For larger detunings the frequency dependence of the emission rate and the other terms of (6) matter, and neither one-level form is adequate. Bare states may be used with \(H_V\) at preparation and detection only if \(A=0\) at those times; a decay inside the field runs continuously and is not confined to the instants at which \(A\) vanishes. A scan at fixed amplitude of \(A\) instead of \(E_0\) multiplies both rates by the same \(\omega^2\), so their ratio is unchanged, but the maxima move: the correct rate, proportional to \(\omega^2W_L\), then peaks about \(\gamma^2/\omega_0\) above \(\omega_0\) (at 1002.49 MHz for the numbers of section 7), while the naive rate takes the shape of (3). That shift comes from the variation of \(E_0\) across the scan, not from the choice of coupling.

The claim of inequivalence should be withdrawn, and with it the claim that the factor \((\omega_0/\omega)^2\) biases the line centre at fixed \(E_0\). The counter-rotating term in (3) does make the line slightly non-Lorentzian, but it does so for both couplings alike. A revised note could retain section 2 as an account of what a two-level model with a damped bare 2P state does to each coupling, provided it adds the background \(-1/\omega\) and the vertex \(\tilde\Omega\) to the \(\mathbf p\cdot\mathbf A\) calculation and quotes the error of the one-level \(\mathbf r\cdot\mathbf E\) amplitude, of order \((\omega_0-\omega)/\omega_{21}\) relative to the resonant term at zero width, and of order \(\Gamma/\omega_{21}\) on resonance once the width is included. These estimates hold for the spinless model only. In real hydrogen the neighbouring level 2P\(_{3/2}\), about 9.9 GHz from 2S and with twice the line strength of 2P\(_{1/2}\), replaces \(\omega_{21}\) by that interval: with hyperfine structure ignored, it adds about \(10^{-4}\) to the total rate on resonance, 1% at 500 MHz and 2% in the static limit. It does so for both couplings alike when each is treated consistently.
